# Ion energy distribution for a quasi-static squared-cosine sheath voltage: test program

```python
"""
Ion energy distribution behind a slowly varying radio-frequency sheath.
Result under test: for sheath voltage V(x) = Vm (1 + cos x)^2 / 4, uniform
phase x and impact energy E = e V(x), the density of u = E/(e Vm) is
    f(u) = u^(-3/4) (1 - sqrt(u))^(-1/2) / (2 pi),
with exponent -3/4 at u = 0 and -1/2 at u = 1.
Symbols: Te electron temperature (as a voltage), s sheath thickness,
v impact speed, M ion mass, omega angular frequency of the bias.
The trajectory model uses a Child-law potential that follows V instantly.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma


def waveform(x):
    return (1 + np.cos(x))**2 / 4


def raised_cosine(x):
    return (1 + np.cos(x)) / 2


def density(u):
    return u**(-0.75) / np.sqrt(1 - np.sqrt(u)) / (2 * np.pi)


def cumulative(u):
    return 2 / np.pi * np.arcsin(u**0.25)


def time_below(level, wave=waveform):
    """Fraction of the period with wave < level, by root finding."""
    root = brentq(lambda x: wave(x) - level, 0, np.pi, xtol=1e-14)
    return 1 - root / np.pi


# --- Distribution: counted phases against the derived density ---
phases = (np.arange(400000) + 0.5) * 2 * np.pi / 400000
samples = waveform(phases)
edges = [0, 0.01, 0.1, 0.5625, 0.9, 0.99, 1]
for low, high in zip(edges[:-1], edges[1:]):
    counted = np.mean((samples >= low) & (samples < high))
    integrated = quad(density, low, high, limit=200)[0]
    assert abs(counted - integrated) < 3e-5
for level in (0.001, 0.05, 0.25, 0.7, 0.98):
    assert abs(time_below(level) - cumulative(level)) < 1e-9

# --- Moments, median and least-populated energy ---
mean_u = samples.mean()
second_u = (samples**2).mean()
mean_from_density = quad(lambda u: u * density(u), 0, 1, limit=200)[0]
assert abs(mean_u - 3 / 8) < 1e-10
assert abs(second_u - 35 / 128) < 1e-10
assert abs(mean_from_density - mean_u) < 1e-6
median_u = np.median(samples)
assert abs(median_u - 0.25) < 1e-4


def density_from_slope(x, h=1e-5):
    slope = (waveform(x + h) - waveform(x - h)) / (2 * h)
    return 1 / (np.pi * abs(slope))


least = minimize_scalar(density_from_slope, bounds=(0.3, 2.8),
                        method="bounded", options={"xatol": 1e-9})
least_u = waveform(least.x)
assert abs(least_u - 9 / 16) < 1e-4
assert abs(least.fun - (4 / 3)**1.5 / np.pi) < 1e-7

# --- End exponents and prefactors from time actually spent there ---
decades = np.log(100)
bottom_exponent = np.log(time_below(1e-6) / time_below(1e-8)) / decades - 1
top_exponent = np.log((1 - time_below(1 - 1e-4))
                      / (1 - time_below(1 - 1e-6))) / decades - 1
cosine_exponent = np.log(time_below(1e-4, raised_cosine)
                         / time_below(1e-6, raised_cosine)) / decades - 1
assert abs(bottom_exponent + 0.75) < 1e-3
assert abs(top_exponent + 0.5) < 1e-3
assert abs(cosine_exponent + 0.5) < 1e-3
assert abs(time_below(1e-8) / (2 / np.pi * 1e-8**0.25) - 1) < 1e-3
assert abs((1 - time_below(1 - 1e-6))
           / (np.sqrt(2) / np.pi * 1e-3) - 1) < 1e-3

# --- Harmonics of the sheath voltage V (electrode potential is -V) ---
spectrum = np.fft.rfft(waveform(np.arange(64) * 2 * np.pi / 64)) / 64
harmonics = [spectrum[0].real, 2 * spectrum[1].real, 2 * spectrum[2].real]
assert np.allclose(harmonics, [3 / 8, 1 / 2, 1 / 8], atol=1e-12)
assert np.max(abs(spectrum[3:])) < 1e-12

# --- Example: rough argon etch regime, conducting silicon wafer ---
Vm = 200.0                 # V
frequency = 50e3           # Hz
fast_frequency = 4e6       # Hz, a case where the limit must fail
Te = 3.0                   # V
edge_density = 1e17        # m^-3
ion_mass_number = 40.0     # atomic mass units, rounded argon mass
pressure_mtorr = 2.0
gas_temperature = 400.0    # K
cross_section = 1e-18      # m^2, rough ion-neutral value
transverse_energy = 0.05   # eV, mean for two transverse directions
wafer_resistivity = 0.10   # ohm m
wafer_thickness = 0.75e-3  # m
e, eps0 = const.e, const.epsilon_0
M = ion_mass_number * const.atomic_mass
omega = 2 * np.pi * frequency
bohm_speed = np.sqrt(e * Te / M)
top_speed = np.sqrt(2 * e * Vm / M)
ion_current = e * edge_density * bohm_speed

# Child-law thickness, checked by integrating Poisson's equation
thickness = np.sqrt(4 * eps0 / 9 * np.sqrt(2 * e / M)
                    * Vm**1.5 / ion_current)
field_factor = 4 * ion_current / eps0 * np.sqrt(M / (2 * e))
poisson_thickness = quad(
    lambda p: 1 / np.sqrt(field_factor * np.sqrt(p)), 0, Vm)[0]
assert abs(poisson_thickness / thickness - 1) < 1e-6
transit = 3 * thickness / top_speed
scaled_transit = quad(lambda z: z**(-2 / 3), 0, 1)[0]
assert abs(scaled_transit * thickness / top_speed / transit - 1) < 1e-6


def impact_energies(rate, entry_speed, number=3000, dt=0.004):
    """Ions launched at equal time intervals from the widest sheath edge.
    Units: thickness, top_speed, and their ratio for time.
    Returned energy excludes the entry energy; its unit is e Vm."""
    phase = np.arange(number) * 2 * np.pi / number
    height = np.ones(number)
    speed = np.full(number, entry_speed)
    energy = np.full(number, np.nan)

    def pull(position, angle):
        c = np.abs(np.cos(angle / 2))
        return 2 / 3 * np.cbrt(np.maximum(c * c * c - position, 0))

    force = pull(height, phase)
    for _ in range(int(1.02 / (entry_speed * dt)) + 2):
        phase = phase + rate * dt
        new_height = height - speed * dt - force * dt**2 / 2
        new_force = pull(new_height, phase)
        new_speed = speed + (force + new_force) * dt / 2
        hit = np.isnan(energy) & (new_height <= 0)
        part = height[hit] / (height[hit] - new_height[hit])
        v_hit = speed[hit] + part * (new_speed[hit] - speed[hit])
        energy[hit] = v_hit**2 - entry_speed**2
        height, speed, force = new_height, new_speed, new_force
    assert not np.isnan(energy).any()
    return energy


def largest_deviation(energy):
    levels = np.linspace(0.01, 1, 200)
    counted = np.array([np.mean(energy <= u) for u in levels])
    return np.max(abs(counted - cumulative(levels)))


rate = omega * thickness / top_speed
entry = bohm_speed / top_speed
slow_energy = impact_energies(rate, entry)
fast_energy = impact_energies(rate * fast_frequency / frequency, entry)
slow_deviation = largest_deviation(slow_energy)
fast_deviation = largest_deviation(fast_energy)
assert slow_deviation < 0.01
assert slow_energy.max() > 0.99
assert fast_deviation > 0.05

# --- Sizes of neglected effects ---
edge_shape = np.abs(np.cos(phases / 2))**3
edge_speed = omega * thickness * np.max(np.abs(
    np.gradient(edge_shape, phases)))
wall_field = 4 / 3 * Vm / thickness * np.abs(np.cos(phases / 2))
displacement = eps0 * omega * np.max(np.abs(
    np.gradient(wall_field, phases)))
assert displacement < 0.1 * ion_current
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
collision_max = 1 - np.exp(-thickness / free_path)
collision_mean = np.mean(1 - np.exp(-thickness * edge_shape / free_path))
boltzmann_mean = np.mean(np.exp(-Vm * samples / Te))
boltzmann_law = gamma(0.25) / (2 * np.pi) * (Te / Vm)**0.25
assert abs(boltzmann_law / boltzmann_mean - 1) < 0.03
static_floating = Te * np.log(np.sqrt(M / (2 * np.pi * const.m_e)))
floor_voltage = static_floating + Te * np.log(boltzmann_mean)
lowest_energy = floor_voltage + Te / 2
highest_energy = lowest_energy + Vm
peak_electron = ion_current / boltzmann_mean
wafer_drop = ((peak_electron + ion_current)
              * wafer_resistivity * wafer_thickness)
angle_low = np.degrees(np.arctan(np.sqrt(transverse_energy / lowest_energy)))
angle_high = np.degrees(np.arctan(np.sqrt(transverse_energy
                                          / highest_energy)))
window = 2.0 / Vm
bottom_fraction = time_below(window)
top_fraction = 1 - time_below(1 - window)
middle_fraction = (time_below(least_u + window / 2)
                   - time_below(least_u - window / 2))

print(f"Density exponent at zero energy: {bottom_exponent:.4f}")
print(f"Density exponent at maximum energy: {top_exponent:.4f}")
print(f"Raised cosine, exponent at zero: {cosine_exponent:.4f}")
print("Waveform dc, first, second harmonic / Vm: "
      + ", ".join(f"{h:.3f}" for h in harmonics))
print(f"Peak sheath voltage: {Vm:.0f} V")
print(f"Bias frequency: {frequency / 1e3:.0f} kHz")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Sheath-edge density: {edge_density / 1e6:.1e} cm^-3")
print(f"Ion mass: {ion_mass_number:.0f} u")
print(f"Gas pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Ion-neutral cross section: {cross_section * 1e4:.1e} cm^2")
print(f"Mean ion energy: {mean_u * Vm:.2f} eV")
print(f"Median ion energy: {median_u * Vm:.2f} eV")
print(f"Standard deviation: {np.sqrt(second_u - mean_u**2) * Vm:.2f} eV")
print(f"Energy of least density: {least_u * Vm:.2f} eV")
print(f"Least density: {least.fun / Vm:.5f} per eV")
print(f"Fraction in lowest 2 eV: {100 * bottom_fraction:.2f} %")
print(f"Fraction in highest 2 eV: {100 * top_fraction:.2f} %")
print(f"Fraction in 2 eV at least density: {100 * middle_fraction:.3f} %")
print(f"Lowest-to-highest fraction ratio: {bottom_fraction/top_fraction:.2f}")
print(f"Bohm speed: {bohm_speed / 1e3:.3f} km/s")
print(f"Impact speed at peak voltage: {top_speed / 1e3:.2f} km/s")
print(f"Ion current density: {ion_current / 10:.2f} mA/cm^2")
print(f"Largest Child-law sheath thickness: {thickness * 1e3:.3f} mm")
print(f"Child-law ion transit time at peak voltage: {transit * 1e9:.1f} ns")
print(f"Bias period: {1e6 / frequency:.1f} us")
print(f"omega times transit time: {omega * transit:.4f}")
print(f"Peak edge speed / Bohm speed: {edge_speed / bohm_speed:.4f}")
print(f"Peak displacement / ion current: {displacement / ion_current:.4f}")
print(f"Trajectory test, largest CDF error on sampled levels: {slow_deviation:.4f}")
print(f"Trajectory test, top energy gain: {slow_energy.max() * Vm:.2f} eV")
print(f"High test frequency: {fast_frequency / 1e6:.1f} MHz")
print("omega times transit time there: "
      f"{2 * np.pi * fast_frequency * transit:.3f}")
print(f"Largest CDF error on sampled levels there: {fast_deviation:.4f}")
print(f"Lowest energy gain there: {fast_energy.min() * Vm:.2f} eV")
print(f"Top energy gain there: {fast_energy.max() * Vm:.2f} eV")
print(f"Ion mean free path: {free_path * 1e3:.1f} mm")
print(f"Collision probability, widest Child-law sheath: {100*collision_max:.2f} %")
print(f"Collision probability, Child-law phase mean: {100*collision_mean:.2f} %")
print(f"Bohm entry energy: {Te / 2:.2f} eV")
print(f"Phase mean of exp(-V/Te): {boltzmann_mean:.4f}")
print(f"Same mean from low-energy law: {boltzmann_law:.4f}")
print(f"Floating voltage without bias: {static_floating:.2f} V")
print(f"Floor voltage for zero mean current: {floor_voltage:.2f} V")
print(f"Lowest ion energy with offsets: {lowest_energy:.2f} eV")
print(f"Highest ion energy with offsets: {highest_energy:.2f} eV")
print(f"Silicon resistivity: {wafer_resistivity * 100:.0f} ohm cm")
print(f"Silicon thickness: {wafer_thickness * 1e3:.2f} mm")
print(f"Upper bound on ohmic drop in bulk silicon: {wafer_drop * 1e3:.1f} mV")
print(f"Transverse ion energy: {transverse_energy:.2f} eV")
print(f"Typical angle at lowest energy: {angle_low:.2f} degrees")
print(f"Typical angle at highest energy: {angle_high:.2f} degrees")
print("success")
```

It prints:

```
Density exponent at zero energy: -0.7500
Density exponent at maximum energy: -0.5000
Raised cosine, exponent at zero: -0.5000
Waveform dc, first, second harmonic / Vm: 0.375, 0.500, 0.125
Peak sheath voltage: 200 V
Bias frequency: 50 kHz
Electron temperature: 3.0 eV
Sheath-edge density: 1.0e+11 cm^-3
Ion mass: 40 u
Gas pressure: 2.0 mTorr
Gas temperature: 400 K
Ion-neutral cross section: 1.0e-14 cm^2
Mean ion energy: 75.00 eV
Median ion energy: 50.00 eV
Standard deviation: 72.89 eV
Energy of least density: 112.50 eV
Least density: 0.00245 per eV
Fraction in lowest 2 eV: 20.48 %
Fraction in highest 2 eV: 4.51 %
Fraction in 2 eV at least density: 0.490 %
Lowest-to-highest fraction ratio: 4.54
Bohm speed: 2.690 km/s
Impact speed at peak voltage: 31.06 km/s
Ion current density: 4.31 mA/cm^2
Largest Child-law sheath thickness: 0.753 mm
Child-law ion transit time at peak voltage: 72.7 ns
Bias period: 20.0 us
omega times transit time: 0.0229
Peak edge speed / Bohm speed: 0.0508
Peak displacement / ion current: 0.0114
Trajectory test, largest CDF error on sampled levels: 0.0003
Trajectory test, top energy gain: 200.00 eV
High test frequency: 4.0 MHz
omega times transit time there: 1.828
Largest CDF error on sampled levels there: 0.5391
Lowest energy gain there: 5.29 eV
Top energy gain there: 183.84 eV
Ion mean free path: 20.7 mm
Collision probability, widest Child-law sheath: 3.57 %
Collision probability, Child-law phase mean: 1.52 %
Bohm entry energy: 1.50 eV
Phase mean of exp(-V/Te): 0.2064
Same mean from low-energy law: 0.2019
Floating voltage without bias: 14.04 V
Floor voltage for zero mean current: 9.31 V
Lowest ion energy with offsets: 10.81 eV
Highest ion energy with offsets: 210.81 eV
Silicon resistivity: 10 ohm cm
Silicon thickness: 0.75 mm
Upper bound on ohmic drop in bulk silicon: 18.9 mV
Transverse ion energy: 0.05 eV
Typical angle at lowest energy: 3.89 degrees
Typical angle at highest energy: 0.88 degrees
success
```
